# Counting Wrong Bonds at {110} Antiphase Boundaries in Cubic Silicon Carbide: a program that tests the result

```python
"""
Result under test: an ideal {110} antiphase boundary (APB) in cubic SiC has
equal numbers of Si-Si and C-C bonds, sqrt(2)/a^2 of each per area, and so
no excess of Si or C.  Flat {001} and {111} boundaries do have an excess.
Symbols: a = cubic lattice constant; SS, CC = numbers of Si-Si, C-C bonds;
D = SS - CC per primitive surface cell; excess = N(Si) - N(C) = D/2.
Site coordinates are integers in units of a/4.  The height of a site r over
the plane (hkl) is the integer r.(h,k,l).  Neighbours are found by distance.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import least_squares


def build(normal, repeats=2):
    """Orthogonal periodic cell whose third axis is the plane normal."""
    n = np.array(normal)
    u = np.array([1, 0, 0]) if n[0] == 0 else np.array([n[1], -n[0], 0])
    u = u // np.gcd.reduce(u)
    v = np.cross(n, u)
    v = v // np.gcd.reduce(v)
    axes = np.array([u, v, repeats * n])
    side2 = 16 * (axes ** 2).sum(axis=1)
    corners = np.array(list(itertools.product((0, 1), repeat=3))) @ axes * 4
    ranges = [np.arange(lo, hi + 1)
              for lo, hi in zip(corners.min(axis=0), corners.max(axis=0))]
    grid = np.stack(np.meshgrid(*ranges, indexing="ij"), -1).reshape(-1, 3)
    total = grid.sum(axis=1)
    si = (grid % 2 == 0).all(axis=1) & (total % 4 == 0)
    carbon = (grid % 2 == 1).all(axis=1) & ((total - 3) % 4 == 0)
    dots = 4 * grid @ axes.T
    keep = (si | carbon) & ((dots >= 0) & (dots < side2)).all(axis=1)
    sites, si = grid[keep], si[keep]
    frac = dots[keep] / side2
    diff = frac[None, :, :] - frac[:, None, :]
    shift = np.round(diff)
    diff = diff - shift
    dist2 = (diff ** 2 * side2).sum(axis=2)
    i, j = np.nonzero(np.triu(np.abs(dist2 - 3) < 1e-6))
    degree = np.bincount(np.concatenate([i, j]), minlength=len(sites))
    assert (degree == 4).all()
    period = 4 * repeats * int(n @ n)
    height = sites @ n
    spacing = int(np.diff(np.unique(height[si])).min())
    area = np.linalg.norm(u) * np.linalg.norm(v)        # in a^2
    surface_cell = np.linalg.norm(n) / spacing          # in a^2
    return dict(sites=sites, si=si, frac=frac, side2=side2, i=i, j=j,
                shift=shift[i, j], rise=diff[i, j, 2] * period,
                height=height, period=period, spacing=spacing,
                area=area, surface_cell=surface_cell)


def with_walls(cell, cut):
    """Exchange Si and C in half of the cell, starting at height cut."""
    h = cell["height"]
    swapped = (h > cut) & (h < cut + cell["period"] / 2)
    return cell["si"] ^ swapped


def count_wall(cell, species, cut):
    """Numbers of Si-Si and C-C bonds nearest to the wall at height cut."""
    i, j, period = cell["i"], cell["j"], cell["period"]
    middle = cell["height"][i] + cell["rise"] / 2
    near = (middle - cut + period / 4) % period < period / 2
    return (int((near & species[i] & species[j]).sum()),
            int((near & ~species[i] & ~species[j]).sum()))


# --- exchange of species equals a quarter turn about [001] plus a shift
cube = build((0, 0, 1), repeats=1)
turn = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
turned = (cube["sites"] @ turn.T + 1) % 4
as_set = lambda points: {tuple(int(x) for x in p) for p in points}
assert as_set(turned[cube["si"]]) == as_set(cube["sites"][~cube["si"]])
assert as_set(turned[~cube["si"]]) == as_set(cube["sites"][cube["si"]])

# --- composition identity for random occupations of the sites
rng = np.random.default_rng(1)
block = build((1, 1, 0), repeats=4)
for share in (0.2, 0.5, 0.7):
    occ = rng.random(len(block["si"])) < share
    ss = int((occ[block["i"]] & occ[block["j"]]).sum())
    cc = int((~occ[block["i"]] & ~occ[block["j"]]).sum())
    assert 2 * (int(occ.sum()) - int((~occ).sum())) == ss - cc

# --- bonds of each atom relative to its (110) layer; layer composition
up = np.zeros(len(block["si"]), int)
flat, down = up.copy(), up.copy()
for first, second, rise in zip(block["i"], block["j"], block["rise"]):
    for atom, step in ((first, rise), (second, -rise)):
        target = flat if abs(step) < 1e-6 else (up if step > 0 else down)
        target[atom] += 1
assert (up == 1).all() and (flat == 2).all() and (down == 1).all()
cells_in_block = block["area"] / block["surface_cell"]
for level in np.unique(block["height"]):
    layer = block["si"][block["height"] == level]
    assert abs(layer.sum() - cells_in_block) < 1e-9
    assert abs((~layer).sum() - cells_in_block) < 1e-9

# --- count every wall separately, at every distinct position of the cut
planes = [(1, 1, 0), (1, -1, 0), (1, 0, 1), (1, 0, -1), (0, 1, 1),
          (0, 1, -1), (0, 0, 1), (1, 1, 1), (1, 1, 2), (0, 1, 2),
          (0, 1, 3), (1, 1, 3), (1, 2, 2), (1, 2, 3)]
table = {}
for plane in planes:
    cell = build(plane)
    number = cell["area"] / cell["surface_cell"]
    results = []
    for cut in (0.5, 1.5, 2.5, 3.5):
        species = with_walls(cell, cut)
        pair = np.array(count_wall(cell, species, cut)) / number
        assert np.allclose(pair, np.round(pair), atol=1e-9)
        results.append(tuple(int(round(x)) for x in pair))
        # excess from atoms alone: layers summed under a broad smooth window
        width, g = 1000.0, cell["spacing"]
        base = g * np.arange(-8000 // g, 8000 // g + 1)
        excess = 0.0
        for levels, sign in ((base, 1), (base + sum(plane), -1)):
            window = np.exp(-((levels - cut) / width) ** 2 / 2)
            excess += (sign * np.where(levels > cut, -1, 1) * window).sum()
        assert abs(excess - (pair[0] - pair[1]) / 2) < 1e-3
    table[plane] = results
    D = np.array([ss - cc for ss, cc in results])
    assert D.sum() == 0
    assert (D == 0).all() if sum(plane) % 2 == 0 else (D != 0).all()
    if sum(plane) % 2:
        assert D.max() - D.min() == 4
    if sorted(map(abs, plane)) == [0, 1, 1]:
        assert set(results) == {(1, 1)}
        assert abs(1 / cell["surface_cell"] - np.sqrt(2)) < 1e-12

# --- opposite {001} walls cancel in a periodic cell, yet each has an excess
polar = build((0, 0, 1))
polar_species = with_walls(polar, 0.5)
lower = count_wall(polar, polar_species, 0.5)
upper = count_wall(polar, polar_species, 0.5 + polar["period"] / 2)
assert lower[0] - lower[1] == -(upper[0] - upper[1]) != 0
assert polar_species.sum() == (~polar_species).sum()

# --- worked example: film on Si(001); rough typical or chosen inputs
a = 0.436                     # nm
thickness = 1000.0            # nm
trace = 1.0e-3                # nm of wall trace per nm^2 of film
per_cm2 = (constants.centi / constants.nano) ** 2
per_cm3 = (constants.centi / constants.nano) ** 3
density = np.sqrt(2) / a ** 2
per_film = density * trace * thickness
share_wrong = np.sqrt(2) * a * trace / 8

# the formula for the share of wrong bonds, against a full periodic count
walled = with_walls(block, 0.5)
bi, bj = block["i"], block["j"]
counted_share = (walled[bi] == walled[bj]).mean()
block_length = np.sqrt(block["side2"][2]) * a / 4
assert abs(counted_share - np.sqrt(2) * a * (2 / block_length) / 8) < 1e-12

# --- neglected effect: relaxation, in a valence-force (Keating) model
# All kinds of bond share the same force constants, which is a rough choice.
# The near-zero expansion is a cancellation at the chosen inputs; it and the
# relaxed bond lengths change with the force constants.
natural_sic = np.sqrt(3) * a / 4
natural_ss, natural_cc = 0.235, 0.154     # nm, rough
natural = np.where(walled[bi] != walled[bj], natural_sic,
                   np.where(walled[bi], natural_ss, natural_cc))
attached = [[] for _ in walled]
for b, (first, second) in enumerate(zip(bi, bj)):
    attached[first].append((b, 1))
    attached[second].append((b, -1))
angles = np.array([(p[0], q[0], p[1] * q[1]) for bonds in attached
                   for p, q in itertools.combinations(bonds, 2)])
b1, b2, orient = angles.T
sides = np.sqrt(block["side2"]) * a / 4


def geometry(x):
    lengths = sides.copy()
    lengths[2] += x[-1]
    position = block["frac"] * lengths + x[:-1].reshape(-1, 3)
    return position, lengths, (position[bj] - position[bi]
                               - block["shift"] * lengths)


def relax(ratio):
    """Minimise the elastic energy; ratio = bending / stretching constant."""
    def residual(x):
        vec = geometry(x)[2]
        stretch = ((vec ** 2).sum(axis=1) - natural ** 2) / natural
        product = natural[b1] * natural[b2]
        bend = orient * (vec[b1] * vec[b2]).sum(axis=1) + product / 3
        return np.concatenate([stretch, np.sqrt(ratio / product) * bend])
    fit = least_squares(residual, np.zeros(3 * len(walled) + 1),
                        xtol=1e-10, ftol=1e-10, gtol=1e-10, max_nfev=60)
    assert fit.success
    position, lengths, vec = geometry(fit.x)
    bond = np.linalg.norm(vec, axis=1)
    delta = position[None, :, :] - position[:, None, :]
    delta -= lengths * np.round(delta / lengths)
    distance = np.linalg.norm(delta, axis=2)
    np.fill_diagonal(distance, np.inf)
    distance[bi, bj] = distance[bj, bi] = np.inf
    return bond, distance.min(), fit.x[-1] / 2


relaxed = {ratio: relax(ratio) for ratio in (0.1, 0.2, 0.4)}
for bond, nonbonded, _ in relaxed.values():
    assert bond.max() < nonbonded       # the bond network is still distinct
bond, nonbonded, expansion = relaxed[0.2]
is_ss, is_cc = walled[bi] & walled[bj], ~walled[bi] & ~walled[bj]

# --- neglected effects: facets of one sign, and thermal expansion
# The film average is approximate: it leaves out facet edges and the wall
# area that facets add.  Facets of opposite sign can cancel.
facet_share = 0.05
facet = {}
for plane in ((0, 0, 1), (1, 1, 1)):
    worst = max(abs(ss - cc) for ss, cc in table[plane]) / 2
    facet[plane] = worst / (build(plane)["surface_cell"] * a ** 2)
expansion_coefficient, growth_T, room_T = 4.5e-6, 1600.0, 300.0
stretch_T = 1 + expansion_coefficient * (growth_T - room_T)
density_change = 100 * (stretch_T ** -2 - 1)

print(f"lattice constant a (rough input): {a:.3f} nm")
print(f"Si-C bond length: {natural_sic:.4f} nm")
print(f"(110) layer spacing: {a * np.sqrt(2) / 4:.4f} nm")
print(f"(110) surface cell area: {a ** 2 / np.sqrt(2):.4f} nm^2")
print("bonds per atom up, in layer, down for (110):",
      up[0], flat[0], down[0])
print("(Si-Si, C-C) bonds per surface cell, all cut positions:")
for plane, results in table.items():
    print("  plane", plane, ":", sorted(set(results)))
print("periodic (001) cell, (Si-Si, C-C) at lower wall:", lower,
      "upper wall:", upper)
print(f"density of Si-Si bonds on (110) wall: {density:.3f} nm^-2"
      f" = {density * per_cm2:.3e} cm^-2")
print("density of C-C bonds on (110) wall: the same, by the count above")
print(f"film thickness (chosen): {thickness:.0f} nm")
print(f"wall trace per film area (chosen): {trace:.1e} nm^-1")
print(f"Si-Si bonds per film area: {per_film:.3f} nm^-2")
print(f"wrong bonds as share of all bonds in film: {share_wrong:.3e}")
print(f"natural Si-Si, C-C lengths (rough inputs): {natural_ss:.3f},"
      f" {natural_cc:.3f} nm")
print("relaxation model, bending/stretching ratio (chosen): 0.2")
print(f"  relaxed mean Si-Si bond: {bond[is_ss].mean():.4f} nm")
print(f"  relaxed mean C-C bond: {bond[is_cc].mean():.4f} nm")
print(f"  longest bond: {bond.max():.4f} nm")
print(f"  shortest non-bonded distance: {nonbonded:.4f} nm")
print(f"  expansion normal to each wall: {expansion:.4f} nm")
for ratio in (0.1, 0.4):
    other = relaxed[ratio]
    print(f"  ratio {ratio}: longest bond {other[0].max():.4f} nm,"
          f" shortest non-bonded {other[1]:.4f} nm")
print(f"share of wall area in one-sign facets (chosen): {facet_share:.2f}")
for plane, value in facet.items():
    print(f"  facet {plane}: largest excess {value:.2f} nm^-2 of facet,"
          f" {facet_share * value:.3f} nm^-2 of wall")
    print(f"    film average of this excess:"
          f" {facet_share * value * trace * per_cm3:.2e} cm^-3")
print(f"thermal expansion coefficient (rough): {expansion_coefficient:.1e}"
      f" K^-1, from {room_T:.0f} K to {growth_T:.0f} K")
print(f"  change of wrong-bond density: {density_change:.2f} percent")
print("tests ok")
```

Output:

```
lattice constant a (rough input): 0.436 nm
Si-C bond length: 0.1888 nm
(110) layer spacing: 0.1541 nm
(110) surface cell area: 0.1344 nm^2
bonds per atom up, in layer, down for (110): 1 2 1
(Si-Si, C-C) bonds per surface cell, all cut positions:
  plane (1, 1, 0) : [(1, 1)]
  plane (1, -1, 0) : [(1, 1)]
  plane (1, 0, 1) : [(1, 1)]
  plane (1, 0, -1) : [(1, 1)]
  plane (0, 1, 1) : [(1, 1)]
  plane (0, 1, -1) : [(1, 1)]
  plane (0, 0, 1) : [(0, 2), (2, 0)]
  plane (1, 1, 1) : [(0, 3), (1, 0)]
  plane (1, 1, 2) : [(2, 2)]
  plane (0, 1, 2) : [(1, 3), (3, 1)]
  plane (0, 1, 3) : [(3, 3)]
  plane (1, 1, 3) : [(1, 2), (3, 0)]
  plane (1, 2, 2) : [(2, 4), (3, 1)]
  plane (1, 2, 3) : [(3, 3)]
periodic (001) cell, (Si-Si, C-C) at lower wall: (4, 0) upper wall: (0, 4)
density of Si-Si bonds on (110) wall: 7.439 nm^-2 = 7.439e+14 cm^-2
density of C-C bonds on (110) wall: the same, by the count above
film thickness (chosen): 1000 nm
wall trace per film area (chosen): 1.0e-03 nm^-1
Si-Si bonds per film area: 7.439 nm^-2
wrong bonds as share of all bonds in film: 7.707e-05
natural Si-Si, C-C lengths (rough inputs): 0.235, 0.154 nm
relaxation model, bending/stretching ratio (chosen): 0.2
  relaxed mean Si-Si bond: 0.2309 nm
  relaxed mean C-C bond: 0.1565 nm
  longest bond: 0.2309 nm
  shortest non-bonded distance: 0.2795 nm
  expansion normal to each wall: 0.0000 nm
  ratio 0.1: longest bond 0.2327 nm, shortest non-bonded 0.2784 nm
  ratio 0.4: longest bond 0.2279 nm, shortest non-bonded 0.2812 nm
share of wall area in one-sign facets (chosen): 0.05
  facet (0, 0, 1): largest excess 10.52 nm^-2 of facet, 0.526 nm^-2 of wall
    film average of this excess: 5.26e+17 cm^-3
  facet (1, 1, 1): largest excess 18.22 nm^-2 of facet, 0.911 nm^-2 of wall
    film average of this excess: 9.11e+17 cm^-3
thermal expansion coefficient (rough): 4.5e-06 K^-1, from 300 K to 1600 K
  change of wrong-bond density: -1.16 percent
tests ok
```
